# Finding the intertwiner between two gamma representations by group averaging: a numerical check

```python
# Result under test: for two 4x4 Clifford sets g, gp with metric (+,-,-,-),
#   S = sum_A Gp_A F G_A^-1   (A runs over the 16 ordered products)
# obeys gp S = S g, and S = 4 tr(T^-1 F) T for any invertible intertwiner T.
# Hence S is zero or invertible, and zero only on a hyperplane of F.
# For unitary sets, q = |S| / (16 |F|) in Frobenius norm measures the
# quality of a draw F.
# All quantities are dimensionless.
from functools import reduce
from itertools import combinations
import numpy as np

rng = np.random.default_rng(20)
norm = np.linalg.norm
inv = np.linalg.inv


def products(gens, reverse=False):
    """All products of distinct generators, in increasing index order."""
    one = np.eye(len(gens[0]), dtype=complex)
    result = []
    for length in range(len(gens) + 1):
        for subset in combinations(range(len(gens)), length):
            order = subset[::-1] if reverse else subset
            result.append(reduce(np.matmul, [gens[i] for i in order], one))
    return result


def average(gp, g, F, reverse=False):
    pairs = zip(products(gp, reverse), products(g))
    return sum(a @ F @ inv(b) for a, b in pairs)


def averaging_map(gp, g):
    """Matrix of F -> S acting on row-major flattened F."""
    return sum(np.kron(a, inv(b).T) for a, b in zip(products(gp), products(g)))


def residual(gp, g, S):
    return max(norm(a @ S - S @ b) for a, b in zip(gp, g)) / norm(S)


def quality(S, F):
    return norm(S) / (16 * norm(F))


def gaussian(*shape):
    return (rng.normal(size=shape) + 1j * rng.normal(size=shape)) / np.sqrt(2)


def rank(matrix):
    return int(np.linalg.matrix_rank(matrix, tol=1e-8))


def show(label, matrix, fmt):
    print(label)
    for row in matrix:
        print("  " + " ".join(format(x + 0.0, fmt) for x in row))


# Pauli matrices, Dirac set and Weyl set
pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
one2 = np.eye(2)
spatial = [np.kron(1j * pauli[1], s) for s in pauli]
dirac = [np.kron(pauli[2], one2)] + spatial
weyl = [np.kron(pauli[0], one2)] + spatial

# General and unitary changes of basis
M = np.eye(4) + 0.3 * gaussian(4, 4)
general = [M @ g @ inv(M) for g in dirac]
Q = np.linalg.qr(gaussian(4, 4))[0]
unitary_set = [Q @ g @ Q.conj().T for g in dirac]

metric = np.diag([1, -1, -1, -1])
for gens in (dirac, weyl, general, unitary_set):
    for i in range(4):
        for j in range(4):
            anti = gens[i] @ gens[j] + gens[j] @ gens[i]
            assert norm(anti - 2 * metric[i, j] * np.eye(4)) < 1e-10
    basis = products(gens)
    gram = np.array([[np.trace(inv(a) @ b) for b in basis] for a in basis])
    assert norm(gram - 4 * np.eye(16)) < 1e-9
    assert rank(np.array([b.ravel() for b in basis])) == 16

# Closed form for a non-unitary change of basis, and the trace identity
F_gen = gaussian(4, 4)
S_gen = average(general, dirac, F_gen)
assert norm(S_gen - 4 * np.trace(inv(M) @ F_gen) * M) < 1e-10 * norm(F_gen)
assert residual(general, dirac, S_gen) < 1e-10
cond_S, cond_M = np.linalg.cond(S_gen), np.linalg.cond(M)
assert abs(cond_S / cond_M - 1) < 1e-9
same = average(dirac, dirac, F_gen)
assert norm(same - 4 * np.trace(F_gen) * np.eye(4)) < 1e-11

# Reversing the product order in only one set spoils the intertwiner for
# generic F, though not for every F: F = T gives -4T
S_wrong = average(general, dirac, F_gen, reverse=True)
wrong_residual = residual(general, dirac, S_wrong)
assert wrong_residual > 0.1

# Worked example: Dirac to Weyl with random integer F
threshold = 0.1
draws = 0
while True:
    draws += 1
    F = rng.integers(-3, 4, size=(4, 4)).astype(float)
    S = average(weyl, dirac, F)
    if quality(S, F) >= threshold:
        break
blocks = [np.trace(F[:2, :2]), np.trace(F[:2, 2:]),
          np.trace(F[2:, :2]), np.trace(F[2:, 2:])]
s = blocks[0] + blocks[2] - blocks[1] + blocks[3]
rotation = np.kron(np.array([[1, -1], [1, 1]]), one2)
assert norm(S - 2 * s * rotation) < 1e-10
assert residual(weyl, dirac, S) < 1e-12
c = np.trace(S.conj().T @ S).real / 4
U = S / np.sqrt(c)
assert norm(U.conj().T @ U - np.eye(4)) < 1e-12
assert norm(S.imag) < 1e-12

# Matrix units as deterministic trial matrices
unit_11, unit_12 = np.zeros((4, 4)), np.zeros((4, 4))
unit_11[0, 0] = unit_12[0, 1] = 1
norm_11 = norm(average(weyl, dirac, unit_11))
norm_12 = norm(average(weyl, dirac, unit_12))
assert norm_11 > 1 and norm_12 < 1e-12

# Unitary sets: S^dagger S is a multiple of 1, the map over 16 is a projector
S_uni = average(unitary_set, dirac, F_gen)
c_uni = np.trace(S_uni.conj().T @ S_uni).real / 4
assert norm(S_uni.conj().T @ S_uni / c_uni - np.eye(4)) < 1e-11
P = averaging_map(unitary_set, dirac) / 16
assert norm(P @ P - P) < 1e-11 and norm(P - P.conj().T) < 1e-11
assert rank(P) == 1

# Probability of a poor complex Gaussian draw: sampling against the formula
samples = 200000
draw = gaussian(samples, 16)
q_samples = norm(draw @ P.T, axis=1) / norm(draw, axis=1)
poor_sampled = np.mean(q_samples < threshold)
poor_formula = 1 - (1 - threshold**2) ** 15
sigma = np.sqrt(poor_formula * (1 - poor_formula) / samples)
assert abs(poor_sampled - poor_formula) < 5 * sigma

# Probability that an integer draw gives S = 0: sampling against counting
K_weyl = averaging_map(weyl, dirac)
integer_draw = rng.integers(-3, 4, size=(samples, 16)).astype(float)
zero_sampled = np.mean(norm(integer_draw @ K_weyl.T, axis=1) < 1e-8)
counts = reduce(np.convolve, [np.ones(7)] * 8)
zero_formula = counts[len(counts) // 2] / 7**8
sigma = np.sqrt(zero_formula * (1 - zero_formula) / samples)
assert abs(zero_sampled - zero_formula) < 5 * sigma
assert zero_formula <= 1 / 7

# Rounding error for an ordinary F and for an F almost on the hyperplane
good_q = quality(S_uni, F_gen)
good_res = residual(unitary_set, dirac, S_uni)
F_perp = F_gen - S_uni / 16
F_bad = F_perp / norm(F_perp) + 1e-8 * S_uni / norm(S_uni)
S_bad = average(unitary_set, dirac, F_bad)
bad_q = quality(S_bad, F_bad)
bad_res = residual(unitary_set, dirac, S_bad)
assert good_res < 1e-12 and 1e-10 < bad_res < 1e-6

# Three dimensions: two inequivalent 2x2 sets
minus_pauli = [-p for p in pauli]
rank_same = rank(averaging_map(pauli, pauli))
rank_opposite = rank(averaging_map(minus_pauli, pauli))
assert rank_same == 1 and rank_opposite == 0

# Doubled 8x8 set: nonzero singular S exists, generic S is invertible
double = [np.kron(g, one2) for g in dirac]
rank_double = rank(averaging_map(double, double))
F_half = np.kron(np.eye(4), np.diag([1.0, 0.0]))
S_half = average(double, double, F_half)
S_full = average(double, double, gaussian(8, 8))
assert rank_double == 4 and rank(S_half) == 4 and rank(S_full) == 8
assert residual(double, double, S_half) < 1e-12
assert residual(double, double, S_full) < 1e-11

print("All numbers are dimensionless")
print("Dirac to Weyl, integer F; redraw threshold for q:", threshold)
print("draws used:", draws)
show("accepted F:", F, "4.0f")
print("block traces F11, F12, F21, F22:", *[int(b) for b in blocks])
print("s = trF11 + trF21 - trF12 + trF22:", int(s))
show("S from the 16-term sum:", np.round(S.real, 10), "7.1f")
print(f"q of accepted F: {quality(S, F):.4f}")
print(f"c = tr(S^dagger S)/4: {c:.4f}")
print(f"sqrt(c): {np.sqrt(c):.4f}")
print(f"det S: {np.linalg.det(S).real:.6g}")
show("U = S/sqrt(c):", np.round(U.real, 10), "8.4f")
print(f"relative intertwining residual: {residual(weyl, dirac, S):.1e}")
print(f"norm of S for matrix unit E11: {norm_11:.4f}")
print(f"norm of S for matrix unit E12: {norm_12:.4f}")
print(f"non-unitary test: cond S {cond_S:.4f}, cond T {cond_M:.4f}")
print(f"residual with one product order reversed: {wrong_residual:.3f}")
print("random draws in each probability test:", samples)
print(f"P(q < 0.1), complex Gaussian F, formula: {poor_formula:.4f}")
print(f"P(q < 0.1), complex Gaussian F, sampled: {poor_sampled:.4f}")
print(f"P(S = 0), integer F, counted: {zero_formula:.4f}")
print(f"P(S = 0), integer F, sampled: {zero_sampled:.4f}")
print(f"upper bound 1/7: {1 / 7:.4f}")
print(f"ordinary F: q {good_q:.4f}, residual {good_res:.1e}")
print(f"bad F: q {bad_q:.1e}, residual {bad_res:.1e}")
print("map rank, Pauli to Pauli:", rank_same)
print("map rank, Pauli to minus Pauli:", rank_opposite)
print("map rank, doubled 8x8 set:", rank_double)
print("rank of S, doubled set, special F:", rank(S_half))
print("rank of S, doubled set, random F:", rank(S_full))
print("checks complete")
```

Printed output:

```
All numbers are dimensionless
Dirac to Weyl, integer F; redraw threshold for q: 0.1
draws used: 1
accepted F:
    -1    2    3    3
     0    2   -2    1
    -2    2   -3   -3
     3   -1    1    0
block traces F11, F12, F21, F22: 1 4 -3 -3
s = trF11 + trF21 - trF12 + trF22: -9
S from the 16-term sum:
    -18.0     0.0    18.0     0.0
      0.0   -18.0     0.0    18.0
    -18.0     0.0   -18.0     0.0
      0.0   -18.0     0.0   -18.0
q of accepted F: 0.3831
c = tr(S^dagger S)/4: 648.0000
sqrt(c): 25.4558
det S: 419904
U = S/sqrt(c):
   -0.7071   0.0000   0.7071   0.0000
    0.0000  -0.7071   0.0000   0.7071
   -0.7071   0.0000  -0.7071   0.0000
    0.0000  -0.7071   0.0000  -0.7071
relative intertwining residual: 0.0e+00
norm of S for matrix unit E11: 5.6569
norm of S for matrix unit E12: 0.0000
non-unitary test: cond S 2.3415, cond T 2.3415
residual with one product order reversed: 1.518
random draws in each probability test: 200000
P(q < 0.1), complex Gaussian F, formula: 0.1399
P(q < 0.1), complex Gaussian F, sampled: 0.1393
P(S = 0), integer F, counted: 0.0691
P(S = 0), integer F, sampled: 0.0683
upper bound 1/7: 0.1429
ordinary F: q 0.2989, residual 7.3e-16
bad F: q 1.0e-08, residual 9.0e-09
map rank, Pauli to Pauli: 1
map rank, Pauli to minus Pauli: 0
map rank, doubled 8x8 set: 4
rank of S, doubled set, special F: 4
rank of S, doubled set, random F: 8
checks complete
```
